# Frozen or flowing interaction in static renormalization of an Anderson dot

## Definitions and conventions

An Anderson impurity solver based on the static functional renormalization group replaces the interacting level by a free one at a renormalized position. The setting discussed here decides whether the interaction stays **frozen** at its bare value or is **flowing** along with the level.

The model is one level between two identical leads with a wide, flat band, at zero temperature. The interaction is $U>0$, and each lead contributes $\Gamma/2$ to the half-width $\Gamma$. The bare levels are

$$\epsilon_\sigma=V_g-\frac U2+\sigma\frac{E_Z}{2},\qquad \sigma=\pm1,\qquad E_Z=g\mu_BB .$$

Energies are measured from the Fermi level, so $V_g=0$ is the particle-hole symmetric point. Frequencies $\omega$ are in energy units. The effective levels are $V_\sigma$, the running interaction is $W$, and the cutoff is $\Lambda$. With $x=\Lambda+\Gamma$ and $D_\sigma=x^2+V_\sigma^2$, the propagator at $\omega=\pm\Lambda$ is $G_\sigma(\pm)=1/(\pm ix-V_\sigma)$.

## What is integrated

Modes with $|\omega|$ between $\Lambda-d\Lambda$ and $\Lambda$ are eliminated. Only the level and the interaction at zero external frequency are kept, and they are used at all frequencies. This is the static approximation.

The quadratic weight is $e^{\bar\psi G^{-1}\psi}$. Its integral is proportional to $G^{-1}$, so differentiating the logarithm gives $\langle\bar\psi\psi\rangle=G$ and $\langle\psi\bar\psi\rangle=-G$. The interaction in the action is $TW\sum\bar\psi_\uparrow\psi_\uparrow\bar\psi_\downarrow\psi_\downarrow$, with frequency conserved and $T\sum_\omega\to\int d\omega/2\pi$.

**Level.** To first order, averaging over the opposite spin shifts the level by $W\,d\Lambda/2\pi$ times

$$G_{-\sigma}(+)+G_{-\sigma}(-)=-\frac{2V_{-\sigma}}{D_{-\sigma}} .$$

This is the change when $\Lambda$ is lowered, so the derivative with respect to $x$ has the opposite sign:

$$\frac{dV_\sigma}{dx}=\frac W\pi\frac{V_{-\sigma}}{D_{-\sigma}} .\tag{1}$$

**Interaction.** The second-order term of the effective action is $-\tfrac12\langle S_{\rm int}^2\rangle_c$. Two pairings leave four external fields at zero frequency, and each occurs twice, which cancels the $\tfrac12$. In the particle-particle pairing the internal factors are $(-G_\uparrow(k))(-G_\downarrow(-k))$. In the particle-hole pairing they are $(-G_\uparrow(k))\,G_\downarrow(k)$, and reordering the external spin-down fields gives another minus sign. Both therefore enter with the same sign:

$$\delta W=-\frac{W^2d\Lambda}{2\pi}\sum_{k=\pm}\big[G_\uparrow(k)G_\downarrow(-k)+G_\uparrow(k)G_\downarrow(k)\big].$$

The sums are $2(x^2+V_\uparrow V_\downarrow)/D_\uparrow D_\downarrow$ and $2(V_\uparrow V_\downarrow-x^2)/D_\uparrow D_\downarrow$. The $x^2$ terms cancel, and

$$\frac{dW}{dx}=\frac{2W^2}{\pi}\frac{V_\uparrow V_\downarrow}{D_\uparrow D_\downarrow} .\tag{2}$$

The frozen setting replaces (2) by $W=U$.

**Start.** The sum over $\pm\omega$ used in (1) gives the Hartree shift $U(\langle n\rangle-\tfrac12)$: it vanishes at $V=0$, where $\langle n\rangle=\tfrac12$. The missing $U/2$ comes from the infinite-frequency tail and belongs in the initial value, so $V_\sigma(\infty)=\epsilon_\sigma+U/2=V_g+\sigma E_Z/2$ and $W(\infty)=U$.

**Integration variable.** With $t=1/x$ we have $dx=-dt/t^2$ and $D_\sigma=(1+t^2V_\sigma^2)/t^2$, hence

$$\frac{dV_\sigma}{dt}=-\frac W\pi\frac{V_{-\sigma}}{1+t^2V_{-\sigma}^2},\qquad
\frac{dW}{dt}=-\frac{2W^2}{\pi}\frac{t^2V_\uparrow V_\downarrow}{(1+t^2V_\uparrow^2)(1+t^2V_\downarrow^2)} .$$

An adaptive integrator runs from $t=0$ to $t=1/\Gamma$. The start is regular, so no large artificial cutoff is needed. Levels can become exponentially small, so the error control must be relative.

## From level to conductance

At the end of the flow each spin is a free scattering problem. Take leads with hopping $-d$, coupled to the dot by $-\tau$, at the band centre, where $e^{ik}=i$. The wave is $i^n+\rho\, i^{-n}$ on the left ($n\le-1$) and $s\,i^n$ on the right ($n\ge1$). The equations at sites $1$ and $-1$ give $ds=\tau\psi_0$ and $d(1+\rho)=\tau\psi_0$, so $\psi_1=i\tau\psi_0/d$ and $\psi_{-1}=-2i+i\tau\psi_0/d$. The dot equation $V\psi_0=\tau(\psi_{-1}+\psi_1)$ becomes $(V-i\Gamma)\psi_0=-2i\tau$ with $\Gamma=2\tau^2/d$. Thus $s=-i\Gamma/(V-i\Gamma)$, and

$$G=\frac{e^2}{h}\sum_\sigma\frac{\Gamma^2}{\Gamma^2+V_\sigma^2} .$$

A plateau means that $|V_\sigma|\ll\Gamma$ over a range of $V_g$. Half height at zero field means $|V|=\Gamma$.

## Gate scan with the frozen interaction

At zero field both levels equal $V$; take $V_g>0$. Put $v=\pi V/U$, $y=\pi x/U$, $v_g=\pi V_g/U$. Inverting (1) gives the Riccati equation $dy/dv=(y^2+v^2)/v$. Substituting $y=-vw'/w$ cancels the $w'^2$ terms and leaves $vw''+w'+vw=0$, the Bessel equation of order zero. Since $y\to\infty$ at $v=v_g$, $w$ must vanish there: $w=Y_0(v_g)J_0(v)-J_0(v_g)Y_0(v)$. With $J_0'=-J_1$ and $Y_0'=-Y_1$, the end point $y=\gamma\equiv\pi\Gamma/U$ reads

$$\gamma=v\,\frac{Y_0(v_g)J_1(v)-J_0(v_g)Y_1(v)}{Y_0(v_g)J_0(v)-J_0(v_g)Y_0(v)} .$$

For small $v$, $vY_1\to-2/\pi$ and $Y_0\to(2/\pi)[\ln(v/2)+C]$, with $C$ Euler's constant. Then

$$\ln\frac v2=-\frac1\gamma+\frac{\pi Y_0(v_g)}{2J_0(v_g)}-C .$$

The level is exponentially small as long as $v_g$ stays below $j_0$, the first zero of $J_0$. The plateau width therefore tends to $2j_0U/\pi\approx1.53U$ for $U/\Gamma\to\infty$. With strictly decoupled leads the dot is singly occupied for $-U<\epsilon<0$, a range of width $U$. The frozen setting thus gives a plateau, but one that is too wide.

## Gate scan with the flowing interaction

At zero field, with $D=x^2+V^2$, equations (1) and (2) give

$$\frac{d}{dx}\ln\frac VW=\frac{W}{\pi D}-\frac{2WV^2}{\pi D^2}=\frac{W(x^2-V^2)}{\pi D^2} .\tag{3}$$

Define $L=Wx/(\pi D)$. In $dL/dx$ the term from $dW/dx$, $2W^2xV^2/(\pi^2D^3)$, cancels the one from $dV/dx$ inside $D$. What remains is $(W/\pi)(1/D-2x^2/D^2)=-W(x^2-V^2)/(\pi D^2)$, the negative of (3). So $\ln(V/W)+L$ is constant, and since $L\to0$ at the start,

$$\frac VW=\frac{V_g}{U}\,e^{-L},\qquad L=\frac{Wx}{\pi(x^2+V^2)} .\tag{4}$$

With $r=\pi V/W$ and $p=V/x$, (4) becomes

$$h\equiv\frac{p}{1+p^2}=r\ln\frac{v_g}{r} .$$

The left side is at most $\tfrac12$, reached at $p=1$. The right side is at most $v_g/e$, reached at $r=v_g/e$.

*Inside, $v_g<e/2$.* Here $h$ cannot reach $\tfrac12$. The flow starts at $p=0$, so $p<1$ throughout and $V<\Gamma$ at the end. The conductance exceeds half its maximum for every $U/\Gamma$.

*Outside, $v_g>e/2$.* While $p<1$, (3) makes $r$ fall as $x$ falls. It cannot pass the value, larger than $v_g/e$, at which $h=\tfrac12$. Hence $L=\ln(v_g/r)$ stays below some $L_1<1$. Equation (1) says $d\ln V/d\ln x=L$, so $d\ln p/d\ln x=L-1\le-(1-L_1)$, and $p$ reaches 1 at a finite $x$. Beyond it $r$ rises, $L$ falls, and $p$ keeps growing. For small enough $\Gamma/U$ the level ends above $\Gamma$.

Within this flow the half-height width is thus never below $eU/\pi\approx0.865U$, and it tends to this value for $U/\Gamma\to\infty$. This is the sense in which the plateau is "about $U$" wide.

**Depth of the plateau.** From (2), $d\ln W/d\ln x=2Lp^2/(1+p^2)$; from (3), $dL/d\ln x=-L(1-p^2)/(1+p^2)$. Their ratio is $d\ln W/dL=-2p^2/(1-p^2)$. For $p<1$, $\sqrt{1-4h^2}=(1-p^2)/(1+p^2)$, and $h=v_gLe^{-L}$. Deep inside the plateau $L$ becomes large and $W$ tends to

$$U^*=U\exp\left\{-\int_0^\infty\left[\frac1{\sqrt{1-4v_g^2L^2e^{-2L}}}-1\right]dL\right\}.$$

There $V\ll\Gamma$, so $L\approx U^*/\pi\Gamma$ at the end, and the flow gives

$$V\approx\frac{U^*}{U}V_g\,e^{-U^*/\pi\Gamma} .$$

## Field sensitivity

**Small field, any gate voltage.** Let $V_{\uparrow,\downarrow}=V\pm\delta$. Equation (2) is even in $\delta$, so $W$ is unchanged at first order. Equation (1) gives

$$\frac{d\delta}{dx}=-\frac W\pi\,\frac{x^2-V^2}{D^2}\,\delta=-\delta\,\frac d{dx}\ln\frac VW ,$$

so $\delta\,V/W$ is constant. By (4), the flow multiplies the level splitting by

$$\text{gain}=e^{L}=\exp\frac{W\Gamma}{\pi(\Gamma^2+V^2)},$$

with $W$ and $V$ taken at the end. At $V_g=0$ the first equation has $V=0$ and $W=U$, and integrates to $e^{U/\pi\Gamma}$. The mechanism that pins the level against the gate amplifies a spin splitting.

**Half-height field at $V_g=0$.** Now $V_\uparrow=-V_\downarrow=b$, starting from $b_0=E_Z/2$. Equations (1) and (2) are those of the gate scan with $W\to-W$, so $b/W=(b_0/U)e^{+\ell}$ with $\ell=Wx/[\pi(x^2+b^2)]$. At half height $b=x=\Gamma$, hence $\ell_h=W_h/2\pi\Gamma$ and

$$b_0=\Gamma\frac U{W_h}e^{-W_h/2\pi\Gamma} .$$

To find $W_h$, use $r=\pi b/W$ and $h=r\ell$, where $\ell=\ln(r/r_0)$ and $r_0=\pi b_0/U$. As before, $d\ln W/d\ln r=1/\sqrt{1-4h^2}-1$, while $dh/h=(1+1/\ell)\,d\ln r$. For $U\gg\Gamma$, $\ell$ is large wherever $h$ matters. Setting $2h=\sin\theta$,

$$\int_0^{1/2}\left[\frac1{\sqrt{1-4h^2}}-1\right]\frac{dh}h=\int_0^{\pi/2}\tan\frac\theta2\,d\theta=\ln2 .$$

So $W_h\to2U$ and $\ell_h\to1/\gamma$. The factor $1-1/\ell$ corrects this to $W_h\approx2U(1-\gamma\ln2)$, which makes $\ell_h\approx1/\gamma-\ln2$. The resulting factor 2 cancels $U/W_h=\tfrac12$:

$$E_Z^{\rm half}\to2\Gamma e^{-U/\pi\Gamma}\qquad(U\gg\Gamma).$$

In the frozen setting, $y=vw'/w$ leads to the same Bessel equation. The condition $y=v=\gamma$ is $w'=w$, or, with $v_0=\pi b_0/U$,

$$\frac{Y_0(v_0)}{J_0(v_0)}=\frac{Y_0(\gamma)+Y_1(\gamma)}{J_0(\gamma)+J_1(\gamma)} .$$

With $Y_1(\gamma)\approx-2/\pi\gamma$ and $J_0+J_1\approx1+\gamma/2$, this gives $\ln v_0\approx\ln\gamma-1/\gamma+\tfrac12$. The exponent is the same, and the prefactor is $2\sqrt e\,\Gamma$.

## A worked case

Take round model parameters $U=2$ meV, $\Gamma=0.1$ meV, $g=2$. Then $U/\pi\Gamma=6.366$, and the maximum conductance is $2e^2/h=77.5$ µS. With the flowing interaction:

| $V_g/U$ | final $V$ (meV) | $G$ ($e^2/h$) | gain |
|---|---|---|---|
| 0 | 0 | 2.000 | 582 |
| 0.2 | 0.00196 | 1.999 | 163 |
| 0.3 | 0.0104 | 1.979 | 31.9 |
| 0.4 | 0.0579 | 1.498 | 4.1 |
| 0.5 | 0.183 | 0.461 | 1.5 |

At $V_g=0.2U=0.4$ meV the integral gives $U^*=0.800U=1.60$ meV. Then $U^*/\pi\Gamma=5.09$ and $V\approx0.800\times0.4\times e^{-5.09}\approx0.0020$ meV, in agreement with the table.

The half-height width is $0.880U=1.76$ meV, slightly above the limit $0.865U$, as the bound requires. The frozen setting gives $1.34U=2.68$ meV. These are 0.88 and 1.34 times the decoupled-dot width $U$. That width is only a reference: at finite $\Gamma/U$ the true half-height width need not equal $U$, so the differences from it are not the exact errors of the two settings.

The half-height Zeeman energy at the centre is 0.364 µeV, or 3.15 mT. The asymptotic formula gives $0.2\ \text{meV}/582=0.344$ µeV, about 6% below the integrated value. The frozen setting gives 4.42 mT. At fixed $\Gamma$, raising $U$ through 1.0, 1.5, 2.0 and 2.5 meV lowers the field through 79.0, 15.7, 3.15 and 0.63 mT. Each step divides it by about 5, close to the predicted $e^{5/\pi}=4.9$.

## How far to trust it

**Weak interaction.** Let $s=U/\pi\Gamma$. The flow's central gain is $e^s=1+s+\tfrac12s^2+\dots$. Self-consistent Hartree theory, $b=b_0+(U/\pi)\arctan(b/\Gamma)$, gives $1/(1-s)=1+s+s^2+\dots$, which diverges at $s=1$; the flow has no such spurious instability.

Complete second-order theory adds to Hartree the self-energy $-U^2G_\sigma(\tau)G_{-\sigma}(\tau)G_{-\sigma}(-\tau)$, integrated over imaginary time $\tau$. Its part linear in $b$ changes the $s^2$ coefficient by

$$-\frac2\pi\int_0^\infty f^2(1-\tau f)\,d\tau,\qquad f(\tau)=\int_0^\infty\frac{e^{-\epsilon\tau}}{1+\epsilon^2}d\epsilon ,$$

with $\Gamma=1$. Here $f/\pi$ is the magnitude of the propagator at $b=0$, and $(1-\tau f)/\pi$ is its derivative with respect to the level, after integration by parts. The complete coefficient is 0.533, so the flow's $\tfrac12$ is 6% low.

**Strong interaction.** Being close at second order does not fix the Kondo exponent. At the symmetric point virtual charge states cost $U/2$, which gives a dimensionless exchange $j=8\Gamma/\pi U$. The leading Kondo scaling equation $dj/d\ln\Lambda=-j^2$ then yields a scale $e^{-1/j}=e^{-\pi U/8\Gamma}$. The coefficient is $\pi/8=0.393$, against $1/\pi=0.318$ here. In the worked case the two bare exponentials differ by a factor of about 4.4, but the exact result also carries a prefactor that removes part of this. The exact (Bethe-ansatz) gain at the centre is about 1180, twice the flow's 582, and the flow's half-height field is too high by roughly a factor of two. The discrepancy grows with $U/\Gamma$, so the fields in mT are not quantitative predictions.

**Temperature.** The zero-temperature plateau requires a thermal energy well below the Kondo scale. In the worked case $e^{-\pi U/8\Gamma}\approx4\times10^{-4}$. With a prefactor of order $\Gamma$ the scale at the centre is about 0.04 µeV, or 0.5 mK, and a prefactor a few times larger still leaves it at the order of a millikelvin. At the tens of millikelvin usual in experiments on quantum dots, the centre of this gate scan would be a Coulomb-blockade valley, not a plateau near $2e^2/h$. The table is an illustration of the zero-temperature model, not a forecast for such a measurement.

**Charge response.** The exponentially small level on the plateau is a property of the static flow, not of the model. For $U\gg\Gamma$, second-order perturbation theory in the coupling to the leads gives the empty dot the probability $(\Gamma/\pi)/(U/2-V_g)$ and the doubly occupied dot $(\Gamma/\pi)/(U/2+V_g)$. Half their difference is the change in occupation per spin, so near the centre $\langle n\rangle-\tfrac12\approx-4\Gamma V_g/\pi U^2$. A free level at $V\ll\Gamma$ has $\langle n\rangle-\tfrac12\approx-V/\pi\Gamma$, and equating the two gives $V\approx4(\Gamma/U)^2V_g$. This is a power law. In the worked case this leading-order estimate is $0.010\,V_g$, against $0.0017\,V_g$ from the flow; higher orders in $\Gamma/U$ correct it by tens of per cent. The conductance near the centre is close to its maximum either way, but its small deviation from the maximum is not predicted by the flow.

**Large field.** At half height $W$ has already grown to 3.6 meV, and at twice that field to 6.7 meV, over three times $U$. This growth belongs to the static vertex and should not be read as a physical interaction strength.

## Choosing the setting

- For gate scans at zero field and at temperatures well below the Kondo scale, use the flowing interaction. It gives the overall shape and approximate width of the plateau, but not accurate conductances on its flanks, where a level error of a fraction of $\Gamma$ already changes $G$ visibly. The frozen interaction suffices near $V_g=0$ at zero field, or when a closed formula is wanted.
- For field scans at $V_g=0$, space the Zeeman energies $E_Z$ logarithmically around $2\Gamma e^{-U/\pi\Gamma}$. Elsewhere on the plateau the gain is smaller and the field scale larger; $2\Gamma$ divided by the gain is a starting estimate. For the linear response, keep the initial splitting times the gain well below $\Gamma$.
- Compare the two settings and inspect the final $W$. Agreement is no proof of accuracy: at $V_g=0$ both give the same gain $e^{U/\pi\Gamma}$, with the same wrong exponent. If you need the half-height field or its exponent, or the small deviation from the maximum conductance on the plateau, or if $W$ exceeds $U$ severalfold, use a method that resolves the Kondo scale, such as the numerical renormalization group. Keeping the frequency dependence is not enough by itself: second-order perturbation theory does so, yet its gain is a polynomial in $U/\Gamma$, not an exponential.
- Do not use either setting for spectra or for finite temperature. A static level has one Lorentzian per spin, with no charge side bands, and the flow derived here holds at zero temperature.

The numerical output below lists further gate voltages, fields and values of $U/\Gamma$.

## Numbers as computed

```
U = 2.0 meV, Gamma = 0.1 meV, g = 2.0
U/Gamma = 20.0, U/(pi Gamma) = 6.3662
2e^2/h = 77.481 microsiemens
gate/U | V_end (meV) | U_end (meV) | G (e^2/h) | field gain
0.00 | 0.000e+00 | 2.0000 | 2.0000 | 581.84
0.10 | 4.478e-04 | 1.9010 | 2.0000 | 424.57
0.20 | 1.964e-03 | 1.6008 | 1.9992 | 162.98
0.30 | 1.035e-02 | 1.0992 | 1.9788 | 31.87
0.40 | 5.792e-02 | 0.5878 | 1.4976 | 4.06
0.45 | 1.125e-01 | 0.5167 | 0.8823 | 2.07
0.50 | 1.827e-01 | 0.5452 | 0.4609 | 1.49
0.60 | 3.454e-01 | 0.6807 | 0.1547 | 1.18
frozen interaction: gate/U | V_end (meV) | G (e^2/h)
0.20 | 7.637e-04 | 1.9999
0.40 | 2.331e-03 | 1.9989
0.60 | 1.746e-02 | 1.9408
0.70 | 1.758e-01 | 0.4889
0.80 | 4.359e-01 | 0.1000
screened interaction ratio at gate 0.2 U: 0.8000
U/Gamma | width/U flowing | width/U frozen
20 | 0.8798 | 1.3423
80 | 0.8662 | 1.4877
320 | 0.8653 | 1.5209
limits: e/pi = 0.8653, 2 j0/pi = 1.5310
example width, flowing: 1.7597 meV
example width, frozen: 2.6846 meV
half-height Zeeman energy: 0.3642 microeV
half-height field, flowing: 3.146 mT
half-height field, frozen: 4.420 mT
B/B_half | V_up (meV) | U_end (meV) | G (e^2/h), gate = 0
0.1 | 0.0106 | 2.019 | 1.9778
0.3 | 0.0316 | 2.169 | 1.8186
1.0 | 0.1000 | 3.595 | 1.0000
2.0 | 0.1809 | 6.710 | 0.4680
U (meV) | half-height field (mT), Gamma fixed
1.0 | 78.963
1.5 | 15.694
2.0 | 3.146
2.5 | 0.634
slope of ln(half field) in U/Gamma, 80 to 160: -0.31841
-1/pi = -0.31831, Kondo value -pi/8 = -0.39270
prefactor at U/Gamma=160, flowing: 2.0160 Gamma
prefactor at U/Gamma=160, frozen: 3.2501 Gamma
second-order coefficient, flow: 0.5000
second-order coefficient, full: 0.5326
```
